# Quadratic strain leakage from Delta2 to Delta1 in tunnel junctions

**Q:** A crystalline barrier keeps $\Delta_2$ electrons out of the slowly decaying $\Delta_1$ state by symmetry. Why should a small strain, which hardly moves the atoms, undo that?

**A:** Because the protection rests on one operation, the fourfold rotation about the stack normal $z$. Take the point group $C_{4v}$ and zero in-plane wave vector. The $\Delta_1$ states ($s$, $p_z$, $d_{z^2}$) are unchanged by a 90 degree rotation, and the $\Delta_2$ state ($d_{x^2-y^2}$) changes sign. A Hamiltonian with the rotation cannot connect them.

Stretch the crystal along $x$. The rotation is lost, and the mirrors $x\to-x$ and $y\to-y$ remain, which leaves $C_{2v}$. Both $d_{x^2-y^2}$ and the $\Delta_1$ orbitals are even under both mirrors, so they now belong to the same representation and may mix.

**Q:** Does any in-plane strain along any cubic axis do this?

**A:** The axes must be those that define the orbital. For a stretch along the diagonal, the surviving mirrors exchange $x$ with $\pm y$. Under them $x^2-y^2$ is odd, and $xy$ is the orbital that joins $\Delta_1$. The distinction matters when electrode and barrier cells are rotated by 45 degrees, as for Fe on MgO: a cubic axis of one is then a diagonal of the other. Here $x$ and $y$ are the axes of the $x^2-y^2$ orbital in the electrode.

Equal strains along $x$ and $y$ keep the rotation, so the mixing is driven by the difference

$$\eta=\varepsilon_{xx}-\varepsilon_{yy}.$$

**Q:** Mixing is linear in strain. Why is the transmission not linear too?

**A:** Rotate the strained stack by 90 degrees. This turns $\eta$ into $-\eta$, reverses the sign of the incoming $\Delta_2$ state and leaves the outgoing $\Delta_1$ state alone. With all symmetric strains fixed, the amplitude therefore obeys $t(-\eta)=-t(\eta)$. If it can be expanded in $\eta$, it starts as $t=c\,\eta$, and the transmission starts as $|c|^2\eta^2$. The argument ignores spin-orbit coupling, which would tie the orbitals to a magnetization that must be rotated as well.

**Q:** That gives a power but no coefficient. Where does the coupling energy come from?

**A:** From a model: an $s$ orbital coupled to $d_{x^2-y^2}$ orbitals on four in-plane neighbours. Let $V(r)$ be the hopping between $s$ and a $d$ orbital that points along the bond. For a bond along $x$, split the angular function into a part symmetric about the bond and a remainder:

$$\frac{\sqrt3}{2}(x^2-y^2)=\frac{\sqrt3}{2}\,\frac{2x^2-y^2-z^2}{2}-\frac12\,\frac{\sqrt3}{2}(y^2-z^2).$$

The last part changes sign when $y$ and $z$ are exchanged, so it has no matrix element with $s$. The hopping is $\tfrac{\sqrt3}{2}V$ along $x$ and, by the sign change under rotation, $-\tfrac{\sqrt3}{2}V$ along $y$. Two neighbours on each axis give

$$W=\sqrt3\,[V(r_x)-V(r_y)].$$

With $V=V_0(a/r)^n$ and $r_x=a(1+\varepsilon_{xx})$, first order gives $V(r_x)=V_0(1-n\varepsilon_{xx})$, and likewise for $y$. Hence

$$W=\Xi\,\eta,\qquad \Xi=-\sqrt3\,nV_0 .$$

This counts one shell of neighbours. In a bcc electrode such as Fe, the eight nearest neighbours along the body diagonals do not couple $s$ to $d_{x^2-y^2}$ without strain, but strain tilts their bonds. With the same $V(r)$ they add $(8/\sqrt3)\,V(\sqrt3a/2)\cos(k_za/2)$ to $\Xi$, which for small $k_z$ is of similar size and opposite sign. The size and sign of $\Xi$ in a real electrode are therefore not fixed by this model.

**Q:** Now the tunnelling. Which states are open?

**A:** The interesting path is a minority-spin electron leaving the left electrode and entering an electrode of opposite magnetization, where the same spin is majority. In the left lead $\Delta_2$ is open and $\Delta_1$ closed; in the right lead $\Delta_1$ is open.

I use atomic units, unit mass in both channels, energy $E=0$, and sharp interfaces at $z=0$ and $z=d$. The band edge or barrier height of channel $i$ is $V_i$, with a further index L, B or R for left lead, barrier or right lead. Define

- $k=\sqrt{-2V_{2L}}$ for incoming $\Delta_2$ and $q=\sqrt{-2V_{1R}}$ for outgoing $\Delta_1$;
- $\gamma=\sqrt{2V_{1L}}$ for the decay of $\Delta_1$ into the left lead;
- $\kappa_i=\sqrt{2V_{iB}}$ in the barrier, with $\kappa_2>\kappa_1$.

To first order in $W$, $\psi_2$ is the unstrained scattering state and drives channel 1:

$$\left(\tfrac12\partial_z^2-V_1\right)\psi_1=W\psi_2 .$$

**Q:** How do you get the outgoing wave without solving this region by region?

**A:** With a Green function $G$ that obeys the same equation with $\delta(z-z')$ on the right. Its slope jumps by 2 at $z=z'$. Let $f$ be the channel-1 solution that equals $e^{iq(z-d)}$ in the right lead, and $\chi$ the one that decays into the left lead and has the form

$$\chi=e^{-iq(z-d)}+r\,e^{iq(z-d)}\quad (z>d).$$

For $z>z'$ put $G=c\,f(z)\chi(z')$. The jump condition is $c(f'\chi-f\chi')=2$. The bracket is independent of $z$, and in the right lead it equals $2iq$, because the terms with $r$ cancel. So $c=1/(iq)$, and the outgoing amplitude is $(iq)^{-1}\int\chi W\psi_2\,dz$. For an incoming wave of unit amplitude, the flux ratio is $q/k$ times its squared modulus:

$$T_{\rm leak}=\frac{1}{kq}\left|\int\chi\,W\,\psi_2\,dz\right|^2 .$$

**Q:** Strain does not stop at the barrier faces. Does the integral converge in the leads?

**A:** In the left lead it does, because $\chi$ falls as $e^{\gamma z}$ towards $z\to-\infty$. In the right lead strain redefines the outgoing modes, but $\psi_2$ has already shrunk by $e^{-\kappa_2d}$ there, while the terms kept below are of order $e^{-\kappa_1d}$. The right-lead part is smaller by about $e^{-(\kappa_2-\kappa_1)d}$, and I drop it for a thick barrier, $(\kappa_2-\kappa_1)d\gg1$.

**Q:** Then give me $\chi$ and $\psi_2$ explicitly.

**A:** Write $\chi=Nu$, with

$$u=(1+\rho)e^{\gamma z}\ (z<0),\qquad u=e^{\kappa_1z}+\rho e^{-\kappa_1z}\ (0<z<d).$$

The value matches at $z=0$; the slope requires $\kappa_1(1-\rho)=\gamma(1+\rho)$, so

$$\rho=\frac{\kappa_1-\gamma}{\kappa_1+\gamma},\qquad 1+\rho=\frac{2\kappa_1}{\kappa_1+\gamma}.$$

At $z=d$ the $\rho$ term is smaller by $e^{-2\kappa_1d}$, so it is negligible if also $\kappa_1d\gg1$, a second condition on the thickness. With $X=Ne^{\kappa_1d}$, matching gives $X=1+r$ and $\kappa_1X=-iq(1-r)=-iq(2-X)$. Hence $X=-2iq/(\kappa_1-iq)$ and

$$|N|^2=\frac{4q^2}{\kappa_1^2+q^2}\,e^{-2\kappa_1d}.$$

For $\psi_2$, the lead wave $e^{ikz}+r_2e^{-ikz}$ joins $\tau e^{-\kappa_2z}$. Then $1+r_2=\tau$ and $ik(1-r_2)=ik(2-\tau)=-\kappa_2\tau$, so $\tau=2ik/(ik-\kappa_2)$ and

$$|\tau|^2=\frac{4k^2}{\kappa_2^2+k^2}.$$

**Q:** You still have separate integrals over lead and barrier.

**A:** One identity does both. In each region $u''=2V_1u$ and $\psi_2''=2V_2\psi_2$, so

$$\frac{d}{dz}(u'\psi_2-u\psi_2')=2(V_1-V_2)\,u\psi_2 .$$

At $z=0$ the bracket has the value

$$S=(1+\rho)(\gamma+\kappa_2)\tau .$$

It vanishes at $z\to-\infty$, and at $z=d$ it is of order $e^{-(\kappa_2-\kappa_1)d}$ and is dropped. Therefore

$$\int_{-\infty}^{0}u\psi_2\,dz=\frac{S}{2(V_{1L}-V_{2L})},\qquad \int_0^d u\psi_2\,dz=\frac{-S}{2(V_{1B}-V_{2B})}.$$

Define in each region the angle

$$\theta_j=\frac{W_j}{V_{2j}-V_{1j}} .$$

Multiplying the integrals by $W_L$ and $W_B$ and adding them gives

$$\int uW\psi_2\,dz=\frac S2(\theta_B-\theta_L).$$

Inserting $|N|^2$, $|\tau|^2$ and $(1+\rho)^2$, the numerical factors are $4\cdot4\cdot4/4=16$, and

$$T_{\rm leak}=\frac{16kq}{(\kappa_1^2+q^2)(\kappa_2^2+k^2)}\left[\frac{\kappa_1(\kappa_2+\gamma)}{\kappa_1+\gamma}\right]^2(\theta_B-\theta_L)^2e^{-2\kappa_1d}.$$

Since $\theta_j=\Xi_j\eta/(V_{2j}-V_{1j})$, this is quadratic in strain.

**Q:** Why a difference of angles? I expected the barrier mixing alone.

**A:** In a uniform region, $\psi_1=\theta\psi_2$ solves the driven equation, since it gives $\theta(V_2-V_1)=W$. So $\theta$ is the $\Delta_1$ admixture that a $\Delta_2$ wave carries in that region. If lead and barrier have the same admixture, the wave passes the interface as one rotated state and launches no free $\Delta_1$ wave at this order. Leakage comes from the mismatch.

The signs matter. In the left lead $V_{2L}<V_{1L}$, while in the barrier $V_{2B}>V_{1B}$. If $\Xi$ has the same sign in both, the angles have opposite signs and their magnitudes add. In a numerical solution of the coupled equations at $d=3$ nm, with couplings chosen to make the two angles equal and no coupling in the right lead, the leakage was $6.5\times10^{-18}$ of its value for opposite angles. With equal masses, equal angles give lead and barrier the same eigenvectors, so the cancellation at the left face is exact. The remainder is the dropped right-face term, of order $e^{-2(\kappa_2-\kappa_1)d}=3\times10^{-17}$; at 1.5 nm the ratio is about $10^{-9}$.

**Q:** Put in numbers that resemble a device.

**A:** Take round parameters in the rough regime of epitaxial MgO-type junctions: $d=1.5$ nm; $\Delta_1$ and $\Delta_2$ edges at 1 and $-1$ eV in the left lead, 1 and 5 eV in the barrier, $-1$ and $-2$ eV in the right lead. With $V_0=-0.5$ eV and $n=3.5$ throughout,

$$\Xi=\sqrt3\times3.5\times0.5=3.03\ {\rm eV}.$$

A difference strain of 1% gives $W=0.0303$ eV. The angles are $\theta_B=0.0303/4=0.0076$ and $\theta_L=0.0303/(-2)=-0.0152$, so $(\theta_B-\theta_L)^2=5.17\times10^{-4}$.

The rates are $k=q=\gamma=\kappa_1=5.12$ and $\kappa_2=11.46$ nm$^{-1}$. The first fraction in $T_{\rm leak}$ is $0.0508$ nm$^2$, the squared bracket $68.7$ nm$^{-2}$, and the exponential $2.11\times10^{-7}$. Thus

$$T_{\rm leak}=0.0508\times68.7\times5.17\times10^{-4}\times2.11\times10^{-7}=3.8\times10^{-10}.$$

**Q:** Is that perturbative value any good?

**A:** Solving the same two-channel problem without perturbation theory gives $3.811\times10^{-10}$, against $3.814\times10^{-10}$ from the formula. Between 0.2% and 1% strain the fitted power is 1.9997. At 5% strain the transmission into the $\Delta_1$-like mode lies 1.1% below the formula. This is a partial cancellation at this thickness: the level repulsion described next raises the leakage by 4.5%, and other corrections of order $\theta^2$ lower it. The deviation is $-3\%$ at 1 nm and $+3\%$ at 3 nm, and at 1.5 nm the two outgoing modes together lie 3% above the formula.

The conditions are $|\theta_j|\ll1$ and a small change of the barrier exponent. The second is separate: repulsion between the barrier levels shifts the lower one by about $W^2/(V_{2B}-V_{1B})$, and the exponent $2\kappa_1d$ multiplies the effect. It requires $W^2d/[\kappa_1(V_{2B}-V_{1B})]\ll1$, which a thick enough barrier violates at any fixed strain.

**Q:** A transmission of $10^{-10}$ sounds harmless.

**A:** Two comparisons are needed. The first is direct $\Delta_2$ tunnelling. Let $p=\sqrt{-2V_{2R}}$. At the right face a decaying wave of amplitude $A=\tau e^{-\kappa_2d}$ is partly reflected, with relative amplitude $s$, and partly transmitted with amplitude $b$: $A(1+s)=b$ and $-\kappa_2A(1-s)=ipb$. Eliminating $s$ gives $b=2\kappa_2A/(\kappa_2-ip)$, and

$$T_{22}=\frac pk|b|^2=\frac{16kp\,\kappa_2^2}{(\kappa_2^2+k^2)(\kappa_2^2+p^2)}e^{-2\kappa_2d}.$$

This is $3.2\times10^{-15}$ here. Leakage overtakes it at

$$\eta_\times=\sqrt{\frac{3.2\times10^{-15}}{3.81\times10^{-6}}}=2.9\times10^{-5},$$

where the denominator is $T_{\rm leak}/\eta^2$. That is 0.003% strain, measured against direct $\Delta_2$ tunnelling only. The open $\Delta_2$ channel in the right lead is a choice of the model; majority Fe along [001] has no $\Delta_2$ band at the Fermi level. With that channel closed (edge at $+1$ eV) $T_{22}$ vanishes and the leakage at 1% strain is nearly unchanged, $3.82\times10^{-10}$. Fe also has $\Delta_5$ states in both spins, which decay in MgO more slowly than $\Delta_2$ and are absent from this model; an extra open channel with the same lead edges and a 2.5 eV barrier would transmit $1.0\times10^{-10}$ and move the crossover to 0.5%. Since $\eta_\times\propto e^{-(\kappa_2-\kappa_1)d}$, the thicker the barrier, the smaller the strain that suffices. From 1.5 to 2.0 nm, at 1% strain, the leakage falls by a factor of 168 and $T_{22}$ by about $9\times10^4$.

The second comparison is allowed $\Delta_1$ tunnelling between two majority-like leads. Replacing $\kappa_2$ by $\kappa_1$ and both $k$ and $p$ by $q$ in $T_{22}$ gives

$$T_{11}=\frac{16q^2\kappa_1^2}{(\kappa_1^2+q^2)^2}e^{-2\kappa_1d}=8.5\times10^{-7}.$$

The exponentials cancel in the ratio:

$$\frac{T_{\rm leak}}{T_{11}}=\frac kq\,\frac{(\kappa_1^2+q^2)(\kappa_2+\gamma)^2}{(\kappa_2^2+k^2)(\kappa_1+\gamma)^2}(\theta_B-\theta_L)^2=4.5\times10^{-4}.$$

Within this model and at zero in-plane wave vector, a thicker barrier does not improve the filter once leakage dominates.

**Q:** Real junctions collect electrons at all in-plane wave vectors. Is the symmetry not already broken there?

**A:** It is, and in this example that matters more than the strain. At in-plane wave vector $(k_x,k_y)$ each neighbour pair gains a cosine:

$$W=\sqrt3\,[V(r_x)\cos k_xr_x-V(r_y)\cos k_yr_y]\approx\Xi\left[\eta+\frac{a^2(k_x^2-k_y^2)}{2n}\right],$$

to leading order in strain and in $k_\parallel^2$. The barrier rate becomes $\sqrt{\kappa_1^2+k_\parallel^2}\approx\kappa_1+k_\parallel^2/(2\kappa_1)$, so a thick barrier weights the electrons by $e^{-k_\parallel^2d/\kappa_1}$. This is a Gaussian with $\langle k_x^2\rangle=\langle k_y^2\rangle=\sigma^2=\kappa_1/(2d)$. The term linear in $\eta$ averages to zero, and $\langle(k_x^2-k_y^2)^2\rangle=3\sigma^4+3\sigma^4-2\sigma^4=4\sigma^4$. Hence

$$\langle W^2\rangle=\Xi^2(\eta^2+\eta_k^2),\qquad \eta_k=\frac{a^2\kappa_1}{2nd}.$$

With $a=0.30$ nm, $\eta_k=0.09\times5.12/(7\times1.5)=4.4\%$. Numerical integration of the full two-channel transmission gives an equivalent background strain of 4.1%; at 40 nm, where the Gaussian weight should be accurate, it agrees with the formula to 0.3%. A 1% strain thus raises the integrated transmission by 6%. The quadratic term survives, but it sits on a larger background, which falls as $1/d^2$ relative to allowed tunnelling in the thick limit.

**Q:** And if I pull a sample along $x$, the thickness changes too. Is the signal still even in strain?

**A:** No. Evenness holds at fixed symmetric strain. For a real pull $\varepsilon$, with $\eta\propto\varepsilon$, the law becomes $T=C\varepsilon^2(1+b\varepsilon+\dots)$, and $b$ can be large because it enters through the exponent. At 1% strain, thinning the barrier by 0.3% of its thickness multiplies the leakage by 1.05. Raising both barrier heights by 0.05 eV, an assumed 5 eV per unit strain, multiplies it by 0.68. Allowed tunnelling has the same exponential factor, so the ratio $T_{\rm leak}/T_{11}$ changes only through its prefactor. Under the height shift it moves by 0.1% here. So small a change is special to $\kappa_1=q=\gamma$, for which the changes of $\kappa_1^2+q^2$ and $(\kappa_1+\gamma)^2$ nearly cancel; with other parameters it can be a few per cent, still far less than the change of the leakage itself. At zero in-plane wave vector the ratio is therefore the better quantity in which to look for the quadratic law. Summed over in-plane wave vectors, the ratio is dominated by the background $\eta_k^2\propto a^4\kappa_1^2/d^2$, which changes linearly with a pull: the same height shift raises the integrated ratio by 2.7%. Take a pull $\varepsilon$ along $x$, a contraction $0.3\varepsilon$ along $y$ and $z$, and heights rising by 5 eV per unit strain. The parts of the integrated ratio odd and even in $\varepsilon$ are then 1.5% and 10% at $\varepsilon=1\%$, but 0.18% and 0.10% at $\varepsilon=0.1\%$. At small strain the linear part is the larger, and the quadratic term has to be isolated by comparing tension with compression.

**Q:** What about the spin-orbit coupling you set aside?

**A:** With magnetization along $z$, a fourfold rotation of orbit and spin together survives. It conserves angular momentum modulo 4. The $\Delta_2$ states have $2\pm\tfrac12$ and the $\Delta_1$ states $\pm\tfrac12$; these never agree modulo 4, so there is still no mixing without strain.

In-plane magnetization removes that rotation. With the spin along $x$, the coupling $\lambda L_xS_x$ acts twice, taking $x^2-y^2$ to $yz$ and then to $z^2$. The matrix element of $L_x^2$ is $\sqrt3$ in magnitude, so for $\lambda=0.05$ eV and a level gap of 1 eV the mixing is about $\sqrt3\lambda^2/(4\times1\ {\rm eV})=1.1\times10^{-3}$ eV. Spin-flip paths change this value. They cancel it when their gap equals the same-spin gap, and they add to it when the flipped-spin level lies on the other side of the energy, doubling it for a level 1 eV away. The estimate gives only the order of size. It couples to the $d_{z^2}$ part of $\Delta_1$, not to the $s$ orbital used for $W$, and it vanishes for magnetization along the in-plane diagonal, where the surviving symmetry exchanges $x$ and $y$. In size it equals the coupling from 0.036% strain. If it added to $W$ everywhere with the same sign, it would change the leakage by about 7% at 1% strain and by about 84% at 0.1% strain; acting in the leads only, by about 5% and 53%.

**Q:** How far would you trust this for an actual Fe/MgO/Fe junction?

**A:** For the symmetry and the scaling, not for absolute transmissions. The 1.5 nm thickness is ordinary for such barriers. The biaxial misfit between film and substrate does not count, because it is equal along $x$ and $y$; a 1% difference strain is large for a device strained by a piezoelectric, where roughly 0.1% is more usual. Unit barrier mass is also far from typical: a mass of 0.4 at the same heights would multiply the exponential factor by about 280. Thermal smearing at 300 K, counted through the exponential factor alone, raises the leakage by a modest 7% or so. The assumption that real devices break most clearly is zero in-plane wave vector, and in this model the resulting background exceeds the 1% strain term about seventeenfold for unit barrier mass and about eightfold for a mass of 0.4. Interface states, steps and defects are outside the model, and I have no number for them. The remaining values are in the numerical output.

## Computed results

```
Left lead band edges Delta1, Delta2: 1.0, -1.0 eV
Barrier heights Delta1, Delta2: 1.0, 5.0 eV
Right lead band edges Delta1, Delta2: -1.0, -2.0 eV
Barrier thickness: 1.5 nm; neighbour distance: 0.30 nm
Hopping V0: -0.5 eV; power n: 3.5
Deformation coupling Xi: 3.031 eV
Difference strain eta: 1.0 %; coupling W: 0.0303 eV
Wave numbers k, q: 5.123, 5.123 1/nm
Left-lead Delta1 decay rate gamma: 5.123 1/nm
Barrier decay rates kappa1, kappa2: 5.123, 11.456 1/nm
Mixing angle in barrier: 0.00758 rad
Mixing angle in left lead: -0.01516 rad
Factor exp(-2 kappa1 d): 2.1140e-07
Leakage, closed formula: 3.8137e-10
Leakage, exact two-channel solution: 3.8110e-10
Leakage coefficient T/eta^2: 3.8137e-06
Fitted power of strain, 0.2 to 1 %: 1.9997
Allowed Delta1-Delta1 transmission, no strain: 8.4561e-07
Leakage / allowed transmission: 4.507e-04
Direct Delta2-Delta2 transmission, no strain: 3.198e-15
Strain where leakage equals direct Delta2: 0.00290 %
eta 0.1 %: exact 3.8129e-12, exact/formula 0.9998
eta 0.2 %: exact 1.5251e-11, exact/formula 0.9998
eta 0.5 %: exact 9.5310e-11, exact/formula 0.9997
eta 1.0 %: exact 3.8110e-10, exact/formula 0.9993
eta 2.0 %: exact 1.5222e-09, exact/formula 0.9979
eta 5.0 %: exact 9.4299e-09, exact/formula 0.9891
d 1.0 nm, eta 1 %: leakage 6.363e-08, direct Delta2 3.020e-10
d 1.5 nm, eta 1 %: leakage 3.811e-10, direct Delta2 3.198e-15
d 2.0 nm, eta 1 %: leakage 2.272e-12, direct Delta2 3.386e-20
d 2.5 nm, eta 1 %: leakage 1.354e-14, direct Delta2 3.585e-25
Equal mixing angles / opposite angles, leakage ratio: 6.5e-18
Finite-k background as equivalent strain, numerical: 4.06 %
Same, thick-barrier formula: 4.39 %
Same at 40 nm, numerical / formula: 1.0026
Rise of k-integrated transmission at eta 1 %: 6.06 %
Barrier thinner by 0.3 x 1 %: leakage times 1.0472
Barrier higher by 0.050 eV: leakage times 0.6829
Same, leakage/allowed ratio times 0.9987
Thermal energy at 300 K: 0.0259 eV; leakage times 1.0680
Barrier mass 0.4 instead of 1: exponential factor times 284.0
Spin-orbit constant 0.05 eV, level gap 1.0 eV (round inputs)
Spin-orbit mixing, in-plane magnetization, upper size: 1.08e-03 eV
Same as equivalent strain: 0.0357 %
```
